# Extrapolating Gate-Oxide Lifetime with Three Matched Breakdown Laws: test program

```python
"""Extrapolation of three gate-oxide breakdown laws matched at stress.

Result under test: laws ln t = a - g V, a - n ln V, a + G/V that share the
lifetime ts and slope d ln t/dV = -g at the stress voltage Vs obey
t_exponential < t_power < t_reciprocal at every other positive voltage.
Symbols: n = g Vs, G = n Vs, x = V/Vs; ln(t/ts) = n(1-x), -n ln x, n(1/x-1).
Material and device inputs are rough, round values for a 2 nm SiO2 gate oxide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

NAMES = ("exponential", "power", "reciprocal")
BASES = (lambda v: v, np.log, lambda v: 1.0 / v)
LN10 = np.log(10.0)


def matched_law(basis, v_stress, ln_t_stress, slope_size):
    """Fix both constants of ln t = a + b*basis(V) numerically at stress."""
    h = 1e-4 * v_stress
    derivative = (basis(v_stress + h) - basis(v_stress - h)) / (2 * h)
    b = -slope_size / derivative
    a = ln_t_stress - b * basis(v_stress)
    return lambda v: a + b * basis(v)


def two_point_law(basis, v1, v2, ln_t1, ln_t2):
    """Fix both constants from lifetimes at two voltages."""
    matrix = np.array([[1.0, basis(v1)], [1.0, basis(v2)]])
    a, b = np.linalg.solve(matrix, [ln_t1, ln_t2])
    return lambda v: a + b * basis(v)


def closed_gains(n, x):
    return np.array([n * (1 - x), -n * np.log(x), n * (1 / x - 1)])


def values(laws, v):
    return np.array([law(v) for law in laws])


def ordered(laws, v):
    return bool(np.all(np.diff(values(laws, v), axis=0) > 0))


# Inputs of the example
v_stress, v_use, t_stress, n = 3.0, 1.5, 1000.0, 44.0
g = n / v_stress
G = n * v_stress
x_use = v_use / v_stress
ln_ts = np.log(t_stress)
laws = [matched_law(b, v_stress, ln_ts, g) for b in BASES]

# Closed forms and order, against numerically matched laws
for vs_test, n_test in ((3.0, 44.0), (1.7, 8.0), (6.0, 90.0)):
    trial = [matched_law(b, vs_test, 2.0, n_test / vs_test) for b in BASES]
    x_grid = np.r_[np.linspace(0.1, 0.99, 90), np.linspace(1.01, 2.5, 90)]
    assert ordered(trial, vs_test * x_grid)
    assert np.allclose(values(trial, vs_test * x_grid) - 2.0,
                       closed_gains(n_test, x_grid), rtol=1e-6, atol=1e-6)

# Integral form and its growth with the slope exponent p
for x in (0.3, 0.5, 0.8, 1.4):
    integrals = [n * quad(lambda u, p=p: u ** (-p), x, 1)[0]
                 for p in (0, 0.5, 1, 1.5, 2)]
    assert np.all(np.diff(integrals) > 0)
    assert np.allclose(integrals[::2], values(laws, v_stress * x) - ln_ts,
                       rtol=1e-6)

# Gaps near stress: leading term and first correction
d = 0.01
near_gaps = np.diff(values(laws, v_stress * (1 - d)))
corrections = (near_gaps / (n * d**2 / 2) - 1) / d
assert np.allclose(corrections, [2 / 3, 4 / 3], atol=0.03)

# Slope mismatch at which neighbouring predictions exchange places
flip_exp_pow = -np.log(x_use) / (1 - x_use)
flip_pow_rec = (1 / x_use - 1) / (-np.log(x_use))
for lower, upper, flip in ((0, 1, flip_exp_pow), (1, 2, flip_pow_rec)):
    for factor, expected in ((0.999, True), (1.001, False)):
        changed = matched_law(BASES[lower], v_stress, ln_ts, g * flip * factor)
        assert (changed(v_use) < laws[upper](v_use)) == expected

# Matching lifetimes at two voltages instead of lifetime and slope at one
v_low, v_high = 2.7, 3.3
pair_laws = [two_point_law(b, v_low, v_high, laws[1](v_low), laws[1](v_high))
             for b in BASES]
inside = np.linspace(2.72, 3.28, 40)
outside = np.r_[np.linspace(0.5, 2.68, 40), np.linspace(3.32, 5.0, 40)]
assert np.all(np.diff(values(pair_laws, inside), axis=0) < 0)
assert ordered(pair_laws, outside)

# Weakest-link scaling of area and failure fraction
area_test, area_chip, fail, shape = 1e-6, 0.1, 1e-4, 1.3


def ln_scale(area_ratio, fraction, weibull_shape):
    return np.log(-np.log1p(-fraction) / area_ratio) / weibull_shape


rng = np.random.default_rng(7)
minima = rng.weibull(shape, size=(20000, 200)).min(axis=1)
sampled = np.log(np.quantile(minima, 0.2))
# Sampling error of this logarithmic quantile is about 0.012.
assert abs(sampled - ln_scale(200, 0.2, shape)) < 0.06
ln_chip = ln_scale(area_chip / area_test, fail, shape)

# Largest voltage for a ten-year chip lifetime
year = const.Julian_year
target = 10 * year
L = (np.log(target) - ln_ts - ln_chip) / n
v_max = v_stress * np.array([1 - L, np.exp(-L), 1 / (1 + L)])
v_roots = [brentq(lambda v, f=f: f(v) + ln_chip - np.log(target), 0.1, 3.0)
           for f in laws]
assert 0 < L < 1 and np.allclose(v_max, v_roots, atol=1e-5)
assert np.all(np.diff(v_max) > 0)

# Polysilicon depletion, abrupt approximation: gate voltage = oxide voltage +
# quadratic drop. Flat-band voltage and silicon surface potential are assumed
# to cancel; this neglects roughly 0.15 to 0.4 V at stress and less in use, so
# the oxide voltages and lifetime shifts below are rough estimates.
t_ox, n_poly = 2e-9, 1e26
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
q = const.e
a_poly = eps_ox**2 / (2 * q * eps_si * n_poly * t_ox**2)


def oxide_voltage(v_gate):
    return (np.sqrt(1 + 4 * a_poly * v_gate) - 1) / (2 * a_poly)


for v_gate in (v_use, v_stress):
    v_ox = oxide_voltage(v_gate)
    displacement = eps_ox * v_ox / t_ox
    width = displacement / (q * n_poly)
    # Integrate over a unit interval to avoid quadrature on a tiny length.
    drop = width * quad(lambda s: (displacement - q * n_poly * width * s)
                        / eps_si, 0, 1)[0]
    assert abs(v_ox + drop - v_gate) < 1e-9
poly_laws = [matched_law(lambda v, b=b: b(oxide_voltage(v)),
                         v_stress, ln_ts, g) for b in BASES]
assert ordered(poly_laws, np.linspace(0.5, 2.95, 60))
poly_shift = (values(poly_laws, v_use) - values(laws, v_use)) / LN10

# Series-resistance drop at stress, including its effect on inferred slope
current_density, resistance, log_current_slope = 100.0, 100.0, 3.0
ir_drop = current_density * area_test * resistance
true_slope = g / (1 - ir_drop * log_current_slope)
ir_laws = [matched_law(b, v_stress - ir_drop, ln_ts, true_slope)
           for b in BASES]
assert ordered(ir_laws, v_use)
ir_shift = (values(ir_laws, v_use) - values(laws, v_use)) / LN10

# Temperature and fitting uncertainties
temp_stress, temp_use, activation = 398.15, 378.15, 0.7
k_ev = const.k / const.e
temp_factor = np.exp(activation / k_ev * (1 / temp_use - 1 / temp_stress))
shape_shift = (ln_scale(area_chip / area_test, fail, 1.2) - ln_chip) / LN10
slope_shift = 0.05 * (values(laws, v_use) - ln_ts) / LN10


def triple(label, numbers, unit, fmt=".3f"):
    print(label + " exp/pow/rec: "
          + ", ".join(format(z, fmt) for z in numbers) + " " + unit)


ln_t_use = values(laws, v_use)
ln_t_chip = ln_t_use + ln_chip
print(f"Stress voltage: {v_stress:.2f} V; use voltage: {v_use:.2f} V")
print(f"Voltage ratio x: {x_use:.3f} (dimensionless)")
print(f"Stress lifetime: {t_stress:.0f} s")
print(f"Power exponent n: {n:.1f} (dimensionless)")
print(f"Exponential slope g: {g:.3f} 1/V = {g/LN10:.3f} decades/V")
print(f"Reciprocal constant G: {G:.1f} V")
triple("ln(t/ts) at use", ln_t_use - ln_ts, "(dimensionless)")
triple("log10(t/ts) at use", (ln_t_use - ln_ts) / LN10, "decades")
triple("Test-device lifetime", np.exp(ln_t_use), "s", ".3e")
triple("Test-device lifetime", np.exp(ln_t_use) / year, "years", ".3e")
ratios = np.exp(np.diff(ln_t_use))
print(f"Lifetime ratio power/exponential: {ratios[0]:.3e}")
print(f"Lifetime ratio reciprocal/power: {ratios[1]:.3e}")
near = np.exp(np.diff(values(laws, v_low)))
print(f"At {v_low:.1f} V ratios pow/exp, rec/pow: {near[0]:.3f}, {near[1]:.3f}")
lead = np.exp(n * (1 - v_low / v_stress)**2 / 2)
print(f"Leading-order estimate of both ratios there: {lead:.3f}")
above = (values(laws, v_high) - ln_ts) / LN10
triple(f"log10(t/ts) at {v_high:.1f} V", above, "decades", ".4f")
print(f"Test area: {area_test:.1e} cm2; chip gate area: {area_chip:.2f} cm2")
print(f"Failure fraction: {fail:.1e}; Weibull shape: {shape:.2f}")
print(f"Common chip scaling factor: {np.exp(ln_chip):.3e}")
triple("Chip lifetime", np.exp(ln_t_chip), "s", ".3e")
triple("Chip lifetime", np.exp(ln_t_chip) / year, "years", ".3e")
print(f"Required lifetime: {target/year:.0f} years = {target:.4e} s")
print(f"Scaled lifetime requirement L: {L:.4f} (dimensionless)")
triple("Largest voltage for requirement", v_max, "V")
print(f"Flip threshold n_exp/n_pow: {flip_exp_pow:.3f}")
print(f"Flip threshold n_pow/n_rec: {flip_pow_rec:.3f}")
print(f"Two-point matching voltages: {v_low:.2f}, {v_high:.2f} V")
for voltage in (v_stress, v_use):
    triple(f"Two-point log10(t/s) at {voltage:.1f} V",
           values(pair_laws, voltage) / LN10, "", ".4f")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm; poly doping: {n_poly/1e6:.1e} cm^-3")
print(f"Relative permittivity oxide, Si: {eps_ox/const.epsilon_0:.1f}, "
      f"{eps_si/const.epsilon_0:.1f}")
print(f"Poly-depletion coefficient a: {a_poly:.4f} 1/V")
for label, voltage in (("stress", v_stress), ("use", v_use)):
    v_ox = oxide_voltage(voltage)
    print(f"Oxide voltage at {label}: {v_ox:.3f} V; "
          f"poly drop: {voltage-v_ox:.3f} V; field: {v_ox/t_ox/1e8:.2f} MV/cm")
barrier = 3.1
assert oxide_voltage(v_stress) < barrier
print(f"Rough tunnelling barrier: {barrier:.1f} eV")
triple("Poly-depletion lifetime shift", poly_shift, "decades")
print(f"Assumed stress current density: {current_density:.0f} A/cm2")
print(f"Series resistance: {resistance:.0f} ohm; drop: {ir_drop*1e3:.1f} mV")
print(f"Rough d ln J/dV: {log_current_slope:.1f} 1/V")
print(f"Slope g corrected for series drop: {true_slope:.3f} 1/V")
triple("Series-resistance lifetime shift", ir_shift, "decades")
print(f"Stress and cooler use temperature: {temp_stress:.2f}, {temp_use:.2f} K")
print(f"Rough activation energy: {activation:.2f} eV")
print(f"Common temperature factor: {temp_factor:.3f}")
print(f"Shift for Weibull shape 1.2 instead of 1.3: {shape_shift:.3f} decades")
triple("Shift for 5 percent larger slope", slope_shift, "decades")
print("all tests passed")
```

Printed output:

```
Stress voltage: 3.00 V; use voltage: 1.50 V
Voltage ratio x: 0.500 (dimensionless)
Stress lifetime: 1000 s
Power exponent n: 44.0 (dimensionless)
Exponential slope g: 14.667 1/V = 6.370 decades/V
Reciprocal constant G: 132.0 V
ln(t/ts) at use exp/pow/rec: 22.000, 30.498, 44.000 (dimensionless)
log10(t/ts) at use exp/pow/rec: 9.554, 13.245, 19.109 decades
Test-device lifetime exp/pow/rec: 3.585e+12, 1.759e+16, 1.285e+22 s
Test-device lifetime exp/pow/rec: 1.136e+05, 5.575e+08, 4.072e+14 years
Lifetime ratio power/exponential: 4.907e+03
Lifetime ratio reciprocal/power: 7.305e+05
At 2.7 V ratios pow/exp, rec/pow: 1.266, 1.288
Leading-order estimate of both ratios there: 1.246
log10(t/ts) at 3.3 V exp/pow/rec: -1.9109, -1.8213, -1.7372 decades
Test area: 1.0e-06 cm2; chip gate area: 0.10 cm2
Failure fraction: 1.0e-04; Weibull shape: 1.30
Common chip scaling factor: 1.194e-07
Chip lifetime exp/pow/rec: 4.280e+05, 2.100e+09, 1.534e+15 s
Chip lifetime exp/pow/rec: 1.356e-02, 6.655e+01, 4.862e+07 years
Required lifetime: 10 years = 3.1558e+08 s
Scaled lifetime requirement L: 0.6501 (dimensionless)
Largest voltage for requirement exp/pow/rec: 1.050, 1.566, 1.818 V
Flip threshold n_exp/n_pow: 1.386
Flip threshold n_pow/n_rec: 1.443
Two-point matching voltages: 2.70, 3.30 V
Two-point log10(t/s) at 3.0 V exp/pow/rec: 3.0960, 3.0000, 2.9043 
Two-point log10(t/s) at 1.5 V exp/pow/rec: 12.6825, 16.2453, 21.8856 
Oxide thickness: 2.0 nm; poly doping: 1.0e+20 cm^-3
Relative permittivity oxide, Si: 3.9, 11.7
Poly-depletion coefficient a: 0.0898 1/V
Oxide voltage at stress: 2.458 V; poly drop: 0.542 V; field: 12.29 MV/cm
Oxide voltage at use: 1.339 V; poly drop: 0.161 V; field: 6.69 MV/cm
Rough tunnelling barrier: 3.1 eV
Poly-depletion lifetime shift exp/pow/rec: 0.716, 0.457, -0.259 decades
Assumed stress current density: 100 A/cm2
Series resistance: 100 ohm; drop: 10.0 mV
Rough d ln J/dV: 3.0 1/V
Slope g corrected for series drop: 15.120 1/V
Series-resistance lifetime shift exp/pow/rec: 0.230, 0.299, 0.394 decades
Stress and cooler use temperature: 398.15, 378.15 K
Rough activation energy: 0.70 eV
Common temperature factor: 2.942
Shift for Weibull shape 1.2 instead of 1.3: -0.577 decades
Shift for 5 percent larger slope exp/pow/rec: 0.478, 0.662, 0.955 decades
all tests passed
```
